# The step in the Kohn–Sham potential of a stretched heteronuclear bond

## 1. "Two atoms, far apart": the premises

Two electrons move on a line. Atomic units are used, with lengths in bohr and energies in hartree, and a prime means $d/dx$. Nucleus B is at $x=0$ and nucleus A at $x=-R$, so $|x|$ is the distance from B. There are three premises.

**(i) The potentials.** The external potential is $v_A+v_B$. Each well is smooth, is even about its own nucleus, and equals $-1/y+O(y^{-2})$ at a large distance $y$ from it. The electron repulsion $W(x-x')$ is bounded and vanishes at large separation.

**(ii) The atoms.** Each well by itself has a positive, normalised one-electron ground state, $a(x)$ for A and $b(x)$ for B. Their energies are $-I_A$ and $-I_B$, so that

$$a''=2(v_A+I_A)\,a,\qquad b''=2(v_B+I_B)\,b. \tag{1}$$

The ionisation energies obey $I_B>I_A>0$. Define

$$k_A=\sqrt{2I_A},\qquad k_B=\sqrt{2I_B},\qquad \Delta I=I_B-I_A=\tfrac12\left(k_B^2-k_A^2\right).$$

**(iii) The molecule.** At large $R$ the state is taken to be the Heitler–London singlet, with spatial part

$$\Psi(x_1,x_2)=\frac{a(x_1)b(x_2)+b(x_1)a(x_2)}{\sqrt{2(1+S^2)}},\qquad S=\int ab\,dx .$$

This premise puts one electron on each atom and leaves both orbitals, tails included, undistorted by the neighbour. Every result below concerns the Kohn–Sham potential of the density of this state. That density is $n(x)=2\int\Psi(x,x_2)^2\,dx_2$, and expanding the square gives

$$n=\frac{a^2+b^2+2S\,ab}{1+S^2}. \tag{2}$$

The overlap $S$ is positive. It tends to zero as $R\to\infty$, because two fixed square-integrable functions are being moved apart.

## 2. "The density determines the potential": the inversion

The Kohn–Sham singlet has both electrons in one spatial orbital $\varphi$. Since $n=2\varphi^2$ and a ground state has no node, $\varphi=\sqrt{n/2}$. The orbital equation $-\tfrac12\varphi''+v_s\varphi=\varepsilon\varphi$ can then be divided by $\varphi$:

$$v_s=\varepsilon+\frac{(\sqrt n)''}{2\sqrt n}. \tag{3}$$

Conversely, the potential (3) has $\sqrt n$ as a nodeless bound state, which by the Sturm oscillation theorem is its ground state. The density thus fixes $v_s$ up to the constant $\varepsilon$. We fix that constant by the convention $v_s\to0$ as $|x|\to\infty$ at fixed $R$.

Equation (3) is unchanged when $n$ is multiplied by a constant. The potential responds to the shape of the density, however small the density is, so the orbital tails are needed.

## 3. "The orbitals decay exponentially": with which prefactor

Take either atom, with orbital $f$, well $v$, decay constant $k$ and distance $y$ from its nucleus. The logarithmic slope $P=-f^{-1}df/dy$ turns (1) into

$$P^2-\frac{dP}{dy}=k^2+2v=k^2-\frac2y+O(y^{-2}).$$

Insert $P=P_0+P_1/y+O(y^{-2})$. The constant terms give $P_0^2=k^2$, and the decaying solution has $P_0=k$. The terms in $1/y$ give $2kP_1=-2$, so $P_1=-1/k$. Integrating $P$ yields

$$f=C\,y^{1/k}e^{-ky}\left[1+O(1/y)\right], \tag{4}$$

with positive constants $C_A$ and $C_B$ for the two atoms.

The slopes $a'/a$ and $b'/b$ are continuous and have finite limits at both ends of the line, so they are bounded. A change of $R$ merely translates $a$, so the bounds are independent of $R$.

## 4. "The density is the sum of the atomic densities": what the overlap does

A small change of $n$ need not be a small change of $v_s$, since (3) contains two derivatives. The cross term in (2) therefore has to be followed into the potential. Define

$$\rho=\sqrt{a^2+b^2},\qquad u=\ln\frac ba,\qquad w=\frac{b^2}{\rho^2}=\frac{1+\tanh u}{2}. \tag{5}$$

The weight $w$ is the local share of B in the summed atomic density. The two atomic densities cross where $u=0$, that is, where $w=\tfrac12$.

Because $2ab/\rho^2=\operatorname{sech}u$, equation (2) factorises as

$$\sqrt n=\frac{\rho\,g}{\sqrt{1+S^2}},\qquad g=\sqrt{1+S\operatorname{sech}u}\ \ge 1 .$$

The product rule in (3) then gives

$$v_s=\varepsilon+\frac{\rho''}{2\rho}+\delta v,\qquad \delta v=\frac{g''}{2g}+\frac{g'}{g}\,\frac{\rho'}{\rho}. \tag{6}$$

Every term of $g'$ and $g''$ carries a factor $S\operatorname{sech}u$. The other factors are bounded functions of $u$ and the derivatives

$$u'=\frac{b'}{b}-\frac{a'}{a},\qquad u''=2(v_B+I_B)-2(v_A+I_A)-\Big(\frac{b'}{b}\Big)^2+\Big(\frac{a'}{a}\Big)^2 .$$

By comment 3 these are bounded independently of $R$, and so is $\rho'/\rho=(1-w)\,a'/a+w\,b'/b$. Hence $|\delta v|\le KS\operatorname{sech}u$, with a constant $K$ that depends on neither $x$ nor $R$. At a crossing $g'=0$ and $2gg''=-Su'^2$, so there

$$\delta v=-\frac{S\,u'^2}{4(1+S)}. \tag{7}$$

The overlap term vanishes uniformly in $x$ as $R\to\infty$, and we drop it from (6).

## 5. "Insert the density": the differentiation

Write $a=\rho\cos\theta$ and $b=\rho\sin\theta$, so that $w=\sin^2\theta$. Differentiating twice gives

$$a''=(\rho''-\rho\theta'^2)\cos\theta-(2\rho'\theta'+\rho\theta'')\sin\theta,$$

$$b''=(\rho''-\rho\theta'^2)\sin\theta+(2\rho'\theta'+\rho\theta'')\cos\theta .$$

Multiply the first line by $a$ and the second by $b$, and add. The terms with $2\rho'\theta'+\rho\theta''$ cancel, leaving $aa''+bb''=\rho\rho''-\rho^2\theta'^2$. Division by $2\rho^2$ gives

$$\frac{\rho''}{2\rho}=(1-w)\frac{a''}{2a}+w\,\frac{b''}{2b}+\frac{\theta'^2}{2}.$$

The two quotients on the right are known from (1). For the last term, $\tan\theta=e^u$ implies $\theta'=u'/(2\cosh u)$. Therefore

$$v_s=\varepsilon+(1-w)(v_A+I_A)+w\,(v_B+I_B)+\frac{u'^2}{8\cosh^2u}. \tag{8}$$

Each atom contributes its well and its ionisation energy in proportion to its share of the density. The last term is non-negative and measures how fast the shares change.

## 6. "The eigenvalue is minus the ionisation energy": which one

Let $|x|\to\infty$ at fixed $R$. By (4), $u/|x|\to-(k_B-k_A)<0$ at both ends of the line. The more slowly decaying orbital $a$ thus dominates on both sides, including the far side of B.

In this limit $w$, both wells and the last term of (8) tend to zero. So does $\delta v$, through its factor $\operatorname{sech}u$. What remains is $v_s\to\varepsilon+I_A$, and the convention of comment 2 requires

$$\varepsilon=-I_A .$$

The occupied level is set by the smaller of the two ionisation energies. With this value (8) becomes

$$\boxed{\,v_s=(1-w)\,v_A+w\,v_B+\Delta I\,w+\frac{u'^2}{8\cosh^2u}\,} \tag{9}$$

The term $\Delta I\,w$ is the step. It is switched on where the density of B exceeds that of A.

## 7. "Where the densities cross": there are two such places

Separate the part of $u$ that comes from the exponentials:

$$u=k_A|x+R|-k_B|x|+L(x).$$

By (4), the remainder $L$ grows at most logarithmically with the distances from the nuclei. When both distances are of order $R$,

$$L(x)=\ln\frac{C_B}{C_A}+\frac{\ln|x|}{k_B}-\frac{\ln|x+R|}{k_A}+O(1/R). \tag{10}$$

Put $x=\xi R$ and let $R\to\infty$. Then $L/R\to0$, and

$$\frac uR\to\begin{cases}(k_B-k_A)\,\xi-k_A, & \xi\le-1,\\ k_A+(k_A+k_B)\,\xi, & -1\le\xi\le0,\\ k_A-(k_B-k_A)\,\xi, & \xi\ge0.\end{cases}$$

The first branch is negative throughout. The second rises through zero between the nuclei. The third starts positive at B and falls through zero beyond it. Near these two zeros $u'$ tends to the nonzero slope of the branch, so for large $R$ each is a single crossing.

Call the crossings $x=-d_1$ and $x=d_2$. Setting $u=0$ gives

$$d_1=\frac{k_AR+L(-d_1)}{k_A+k_B},\qquad d_2=\frac{k_AR+L(d_2)}{k_B-k_A}. \tag{11}$$

Since $L=O(\ln R)$ at both points,

$$\boxed{\,d_1\simeq\frac{k_AR}{k_A+k_B},\qquad d_2\simeq\frac{k_AR}{k_B-k_A}\,} \tag{12}$$

The relative error of (12) is of order $(\ln R)/R$. The absolute error grows like $\ln R$, because the two logarithms in (10) have unequal coefficients. A refined estimate follows by evaluating (10) at the positions (12) and inserting the result in (11).

As $k_A<k_B$, the inner crossing lies nearer to B than to A. The region dominated by B has the length $d_1+d_2\simeq k_Ak_BR/\Delta I$.

## 8. "Raised around B": the height and the order of limits

Let $R\to\infty$ at a fixed distance from A. Then $u\to-\infty$ and $w\to0$, and (9) gives $v_s-v_A\to0$. At a fixed distance from B, on the other hand, $u\to+\infty$ and $w\to1$, so

$$\boxed{\,v_s\to v_B+I_B-I_A\quad\text{around B}\,} \tag{13}$$

At points $x=\xi R$ away from the nuclei and the crossings, both wells and the last term of (9) vanish in the limit. There $v_s$ tends to $\Delta I$ between the two crossings and to zero outside them. The well of B thus sits in a plateau whose height is independent of $R$ and whose length grows in proportion to $R$.

The height has a direct meaning. The single orbital $\varphi$ approaches $a/\sqrt2$ around A and $b/\sqrt2$ around B, and it has one eigenvalue, $-I_A$. In a well $v_B+D$ with constant $D$, the function $b$ has the eigenvalue $-I_B+D$. The two agree if and only if $D=\Delta I$. The step aligns the atomic levels, so that one doubly occupied orbital can place one electron on each atom.

The limits of large $x$ and large $R$ do not commute:

$$\lim_{R\to\infty}\lim_{x\to\infty}v_s=0,\qquad \lim_{x\to\infty}\lim_{R\to\infty}v_s=\Delta I .$$

At finite $R$ the fall at $d_2$ returns the potential to zero. Taking $R\to\infty$ first removes that fall to infinity.

## 9. "The step rises and falls": the two edges differ

Measure $z$ from a crossing, in the direction of increasing $x$, and let $R\to\infty$ at fixed $z$. Both nuclei recede, so $v_A$ and $v_B$ vanish and the logarithmic slopes become constant. Both crossings lie to the right of A, where $a'/a\to-k_A$. The slope $b'/b$ tends to $+k_B$ at the inner crossing and to $-k_B$ at the outer one. Hence $u\to qz$, with

$$q=k_A+k_B\quad\text{(inner edge)},\qquad q=-(k_B-k_A)\quad\text{(outer edge)}.$$

With $t=\tanh qz$ and $\operatorname{sech}^2qz=1-t^2$, equation (9) tends to

$$F(t)=\frac{\Delta I}{2}(1+t)+\frac{q^2}{8}(1-t^2),\qquad -1<t<1. \tag{14}$$

The weight $w$ passes from $1/10$ to $9/10$ as $u$ passes from $-\ln3$ to $\ln3$. By this measure an edge has the width $2\ln3/|q|$. The outer edge is therefore wider than the inner one by the factor $(k_B+k_A)/(k_B-k_A)$.

The derivative $dF/dt=\Delta I/2-q^2t/4$ vanishes at $t_*=(k_B^2-k_A^2)/q^2$. At the inner edge $t_*=(k_B-k_A)/(k_B+k_A)$ lies between 0 and 1, so the potential has a maximum on the B side of the crossing. Its value is

$$F(t_*)=\frac{k_B^2-k_A^2}{4}+\frac{(k_A+k_B)^2}{8}+\frac{(k_B-k_A)^2}{8}=\frac{k_B^2}{2}=I_B. \tag{15}$$

Coming from A, the limiting potential climbs from zero to $I_B$ and then settles on the plateau $I_B-I_A$. It overshoots the plateau by $I_A$.

At the outer edge $t_*=(k_B+k_A)/(k_B-k_A)$ exceeds 1 and lies outside the range of $t$. The limiting potential there falls monotonically from $\Delta I$ to zero.

## 10. "A correlation effect": why Hartree and exchange cannot supply it

Split the potential as $v_s=v_A+v_B+v_H+v_x+v_c$, with the Hartree potential

$$v_H(x)=\int n(x')\,W(x-x')\,dx'.$$

For one doubly occupied orbital the exchange energy is minus half the Hartree energy. Differentiating with respect to the density gives $v_x=-v_H/2$, so

$$v_c=v_s-v_A-v_B-\tfrac12v_H .$$

Take a point whose distances from both nuclei grow with $R$. The fraction of the density lying farther than a given distance from its nucleus can be made as small as desired, uniformly in $R$. Since $W$ is bounded and vanishes at large separation, $v_H\to0$ at such a point. Both wells vanish there too, which leaves $v_c-v_s\to0$. The plateau and both edge profiles (14) therefore belong to the correlation potential.

## 11. Numbers: a one-dimensional soft-Coulomb LiH model

Let A stand for Li, reduced to one valence electron, and B for H. The wells have unit charge:

$$v_A=-\frac1{r_A},\quad r_A=\sqrt{(x+R)^2+s_A^2},\qquad v_B=-\frac1{r_B},\quad r_B=\sqrt{x^2+s_B^2}.$$

The softening parameters are assumed to be $s_A^2=24+8\sqrt7$ and $s_B^2$ = 2, values that give orbitals in closed form. Premise (iii) is assumed as well. The numbers below belong to this model and are not properties of the real molecule.

For a function of $r=\sqrt{y^2+s^2}$, the chain rule gives

$$\frac{d^2f}{dy^2}=\Big(1-\frac{s^2}{r^2}\Big)\frac{d^2f}{dr^2}+\frac{s^2}{r^3}\frac{df}{dr}.$$

Substitution with this rule shows that (1) is solved by

$$a=N_A\Big(1+\frac{r_A}{2}+c\,r_A^2\Big)e^{-r_A/2},\quad c=\frac{\sqrt7-2}{12},\qquad b=N_B\,(1+r_B)\,e^{-r_B},$$

with $k_A=\tfrac12$ and $k_B=1$. Both functions are positive, so they are the ground states. Numerical normalisation gives $N_A$ = 1.451 and $N_B$ = 0.9748. The tails have the form (4), with $C_A=cN_A$ and $C_B=N_B$.

The ionisation energies are $I_A=\tfrac18$ and $I_B=\tfrac12$. The predicted step is $\Delta I=\tfrac38$ hartree, or 10.2 eV. Equation (12) puts its rise at $d_1\simeq R/3$ and its fall at $d_2\simeq R$. The limiting edge widths are 1.46 and 4.39 bohr.

The table compares these predictions with the roots of $u=0$ and with the potential (9), both evaluated from the full orbitals. Lengths are in bohr and potentials in hartree.

| Quantity | $R$ = 40 | $R$ = 400 |
|---|---|---|
| $d_1$, root of $u=0$ | 12.29 | 130.81 |
| $d_1$, leading form (12) | 13.33 | 133.33 |
| $d_1$, refined with (10) and (11) | 12.37 | 130.83 |
| $d_2$, root of $u=0$ | 34.94 | 390.30 |
| $d_2$, leading form (12) | 40.00 | 400.00 |
| $d_2$, refined with (10) and (11) | 34.90 | 390.29 |
| $v_s-v_B$ at nucleus B | 0.3750 | 0.3750 |
| Maximum of $v_s$ at the inner edge | 0.3845 | 0.4887 |

At $R$ = 40 bohr the overlap is $S$ = 1.1 × 10⁻⁶, and the dropped term (7) is −5.0 × 10⁻⁷ hartree at the inner crossing. The summed atomic density is 6.1 × 10⁻⁹ per bohr at the inner crossing and 1.0 × 10⁻²⁷ per bohr at the outer one. The expectation value of $-\tfrac12\,d^2/dx^2+v_s$ is −0.1250 hartree in the orbital $a$ and −0.1250 hartree in the orbital $b$, which is the level alignment of comment 8.

Both crossings lie closer to B than (12) predicts, because $L$ is negative there. The leading form of $d_2$ exceeds the root by 14% at the smaller separation and by 2.5% at the larger. Between the two separations the maximum at the inner edge rises towards the limit $I_B=\tfrac12$ of (15), while the shift at B equals $I_B-I_A=\tfrac38$ to all the figures shown at both.